# Ewald pre-screening of oxygen–nitrogen order in SrTaO2N: verification in Python

```python
"""Anion order in SrTaO2N: 495 decorations of a sqrt2 x sqrt2 x 2 perovskite cell.
Result under test: the point-charge (Ewald) ranking is pure N-N repulsion and
selects trans N-Ta-N pairs, while Ta d - anion p bonding favours cis pairs.
Symbols: s = 1 on N sites and 0 on O sites; n_cis, n_trans = numbers of
N-Ta-N pairs at 90 and 180 degrees per cell; kappa = screening factor.
Site coordinates are integers in units of a/2 (a = cubic lattice parameter);
lengths inside the Ewald and band routines are in units of a."""
from itertools import product, permutations, combinations
import numpy as np
from scipy import constants as const
from scipy.special import erfc
from scipy.stats import spearmanr

a_nm = 0.403
coulomb = const.e / (4 * np.pi * const.epsilon_0 * a_nm * 1e-9)  # e^2/(4 pi eps0 a), eV


# ---------- sites and decorations ----------
def fold(point):
    """Representative of a site modulo the translation (a, a, 0) and the 2a cube."""
    p = tuple(int(c) % 4 for c in point)
    return min(p, ((p[0] + 2) % 4, (p[1] + 2) % 4, p[2]))


grid = list(product(range(4), repeat=3))
cube_anions = [p for p in grid if sum(c % 2 for c in p) == 1]
anions = sorted({fold(p) for p in cube_anions})
tantalum = sorted({fold(p) for p in grid if sum(c % 2 for c in p) == 0})
strontium = sorted({fold(p) for p in grid if sum(c % 2 for c in p) == 3})
site_index = {p: i for i, p in enumerate(anions)}
cube_index = {p: i for i, p in enumerate(cube_anions)}
axis_of = np.array([[c % 2 for c in p].index(1) for p in anions])
assert (len(anions), len(tantalum), len(strontium)) == (12, 4, 4)

subsets = list(combinations(range(12), 4))
deco = np.zeros((len(subsets), 12), dtype=int)
for row, subset in enumerate(subsets):
    deco[row, list(subset)] = 1
assert len(deco) == 495
deco_cube = deco[:, [site_index[fold(p)] for p in cube_anions]]


# ---------- symmetry duplicates ----------
def fixed_subsets(perm):
    """Number of 4-site subsets left unchanged by a permutation of the 12 sites."""
    poly, seen = np.array([1]), set()
    for start in range(12):
        length, j = 0, start
        while j not in seen:
            seen.add(j)
            j = perm[j]
            length += 1
        if length:
            factor = np.zeros(length + 1, dtype=int)
            factor[0] = factor[-1] = 1
            poly = np.convolve(poly, factor)
    return poly[4]


powers = 2 ** np.arange(24)
full_code = np.full(495, 2 ** 30)
cell_code = np.full(495, 2 ** 30)
fixed_total, cell_ops = 0, 0
for order in permutations(range(3)):
    for sign in product((1, -1), repeat=3):
        turned = tuple((sign[i] * (2, 2, 0)[order[i]]) % 4 for i in range(3))
        keeps_cell = turned == (2, 2, 0)
        for shift in product((0, 2), repeat=3):
            def image(p):
                return tuple((sign[i] * p[order[i]] + shift[i]) % 4 for i in range(3))
            perm24 = [cube_index[image(p)] for p in cube_anions]
            code = deco_cube[:, perm24] @ powers
            full_code = np.minimum(full_code, code)
            if keeps_cell:
                cell_code = np.minimum(cell_code, code)
                perm12 = [site_index[fold(image(p))] for p in anions]
                fixed_total += fixed_subsets(perm12)
                cell_ops += 1
n_cell_orbits = len(np.unique(cell_code))
assert fixed_total == n_cell_orbits * cell_ops          # Burnside's lemma
_, first, label, mult = np.unique(full_code, return_index=True,
                                  return_inverse=True, return_counts=True)
label = label.ravel()
n_class = len(first)

# ---------- N-Ta-N pairs ----------
ligand = np.zeros((4, 3, 2), dtype=int)
for t, p in enumerate(tantalum):
    for ax in range(3):
        for side, step in enumerate((1, -1)):
            q = list(p)
            q[ax] += step
            ligand[t, ax, side] = site_index[fold(q)]
around = deco[:, ligand]                                  # (495, Ta, axis, side)
n_on_ta = around.sum(axis=(2, 3))
trans_all = (around[..., 0] * around[..., 1]).sum(axis=(1, 2))
pairs_all = (n_on_ta * (n_on_ta - 1) // 2).sum(axis=1)
cis_all = pairs_all - trans_all
assert pairs_all.min() == 4
assert np.all((pairs_all == 4) == np.all(n_on_ta == 2, axis=1))
random_cis = cis_all.sum() / pairs_all.sum()
assert abs(random_cis - 0.8) < 1e-12
n_cis, n_trans = cis_all[first], trans_all[first]

# ---------- Ewald energies ----------
lattice = np.array([[1, 1, 0], [1, -1, 0], [0, 0, 2]], dtype=float)
volume = abs(np.linalg.det(lattice))
recip = 2 * np.pi * np.linalg.inv(lattice).T
positions = np.array(strontium + tantalum + anions, dtype=float) / 2
real_vectors = np.array(list(product(range(-4, 5), repeat=3))) @ lattice
g_vectors = np.array([g for g in product(range(-8, 9), repeat=3) if any(g)]) @ recip


def ewald_matrix(pos, alpha=2.0):
    """Periodic pair potentials in units of e^2/(4 pi eps0 a)."""
    delta = pos[:, None, :] - pos[None, :, :]
    dist = np.linalg.norm(delta[:, :, None, :] + real_vectors, axis=-1)
    own = dist < 1e-9
    safe = np.where(own, 1.0, dist)
    short = np.where(own, 0.0, erfc(alpha * safe) / safe).sum(axis=-1)
    g2 = (g_vectors ** 2).sum(axis=1)
    weight = 4 * np.pi / volume * np.exp(-g2 / (4 * alpha ** 2)) / g2
    phase = pos @ g_vectors.T
    cos_g, sin_g = np.cos(phase), np.sin(phase)
    smooth = (cos_g * weight) @ cos_g.T + (sin_g * weight) @ sin_g.T
    return (short + smooth - np.pi / (alpha ** 2 * volume)
            - 2 * alpha / np.sqrt(np.pi) * np.eye(len(pos)))


def charges(s):
    return np.concatenate([np.full(4, 2.0), np.full(4, 5.0), -2.0 - s])


V = ewald_matrix(positions)
assert np.abs(V - ewald_matrix(positions, 1.7)).max() < 1e-8
Q = np.array([charges(s) for s in deco])
ewald_all = 0.5 * np.einsum('ni,ij,nj->n', Q, V, Q) / 4   # per formula unit
nn_only = 0.5 * np.einsum('ni,ij,nj->n', deco, V[8:, 8:], deco) / 4
assert np.ptp(ewald_all - nn_only) < 1e-8                # only N-N repulsion ranks
for c in range(n_class):
    assert np.ptp(ewald_all[label == c]) < 1e-8

# direct sum over neutral, dipole-free cells for N on all z-axis sites
half = 0.5
basis = [((0, 0, 0), 5.0)]
for ax, q in ((0, -2.0), (1, -2.0), (2, -3.0)):
    for side in (half, -half):
        v = [0.0, 0.0, 0.0]
        v[ax] = side
        basis.append((tuple(v), q / 2))
basis += [(v, 2.0 / 8) for v in product((half, -half), repeat=3)]
cells = np.array(list(product(range(-20, 21), repeat=3)), dtype=float)
targets = [((0, 0, 0), 5.0), ((half, 0, 0), -2.0), ((0, half, 0), -2.0),
           ((0, 0, half), -3.0), ((half, half, half), 2.0)]
direct = 0.0
for r, q_target in targets:
    for v, q_source in basis:
        d = np.linalg.norm(cells + np.array(v) - np.array(r), axis=1)
        direct += 0.5 * q_target * q_source * np.sum(1 / d[d > 1e-9])
all_z = int(np.where((deco == (axis_of == 2)).all(axis=1))[0][0])
assert abs(direct - ewald_all[all_z]) < 0.01             # finite-cube error

P = (ewald_all[first] - ewald_all.min()) * coulomb       # eV per formula unit
trans_classes = np.where((n_cis == 0) & (n_trans == 4))[0]
cis_classes = np.where((n_cis == 4) & (n_trans == 0))[0]
assert len(trans_classes) == 2 and len(cis_classes) > 0
assert len(np.unique(cell_code[cis_all == 0])) == 3
best_pc = int(np.argmin(P))
assert n_cis[best_pc] == 0
plane_sum = 0.0
for layer in (1, 3, 5):
    for m, n in product(range(-8, 9), repeat=2):
        if (m + n) % 2:
            g = np.hypot(m, n)
            plane_sum -= 2 * np.exp(-2 * np.pi * g * layer) / g
plane_sum *= coulomb
assert abs(-np.ptp(P[trans_classes]) - plane_sum) < 1e-7

# ---------- covalent d-p band energy ----------
# d-p separations and hoppings in eV, each as (O value, N value)
model = dict(sep=(4.5, 3.0), sigma=(2.4, 2.8), pi=(1.2, 1.4))
eg = np.array([[-0.5, np.sqrt(3) / 2], [-0.5, -np.sqrt(3) / 2], [1.0, 0.0]])
p_site = np.repeat(np.arange(12), 3)
p_dir = np.tile(np.arange(3), 12)
is_sigma = axis_of[p_site] == p_dir
blocks = [(np.array([5 * t + e for t in range(4) for e in (0, 1)]),
           np.where(is_sigma)[0])]
for third in range(3):
    blocks.append((np.array([5 * t + 2 + third for t in range(4)]),
                   np.where(~is_sigma & (3 - axis_of[p_site] - p_dir == third))[0]))


def unit_hopping(n):
    """Unit-strength d-p matrices on a cubic-symmetric shifted n x n x n mesh."""
    m = np.array(list(product(range(n), range(n // 2), range(n // 2))))
    k = 2 * np.pi * (m + 0.5) / n
    T = np.zeros((len(k), 20, 36), dtype=complex)
    for t, ax, side in product(range(4), range(3), range(2)):
        sign = 1 - 2 * side
        bloch = sign * np.exp(1j * sign * k[:, ax] / 2)
        j = ligand[t, ax, side]
        for e in range(2):
            T[:, 5 * t + e, 3 * j + ax] += bloch * eg[ax, e]
        for b in range(3):
            if b != ax:
                T[:, 5 * t + 2 + (3 - ax - b), 3 * j + b] += bloch
    return T


def filled_energy(T, levels, amp):
    """Energy of the filled p-like bands with two electrons per level."""
    nd, n_p = T.shape[1:]
    H = np.zeros((len(T), nd + n_p, nd + n_p), dtype=complex)
    H[:, :nd, nd:] = T * amp
    H[:, nd:, :nd] = np.conj(np.swapaxes(T * amp, 1, 2))
    H[:, np.arange(nd, nd + n_p), np.arange(nd, nd + n_p)] = levels
    return 2 * np.linalg.eigvalsh(H)[:, :n_p].sum(axis=1).mean()


def orbital_data(s, par, scale):
    kind = s[p_site]
    levels = -np.array(par['sep'])[kind]
    amp = scale * np.where(is_sigma, np.array(par['sigma'])[kind],
                           np.array(par['pi'])[kind])
    return levels, amp


def covalent(s, T, par=model, scale=1.0):
    """Band energy per cell in eV, summed over decoupled orbital blocks."""
    levels, amp = orbital_data(s, par, scale)
    return sum(filled_energy(T[:, d][:, :, p], levels[p], amp[p]) for d, p in blocks)


T4, T12, T16 = unit_hopping(4), unit_hopping(12), unit_hopping(16)
assert abs(filled_energy(T4, *orbital_data(deco[7], model, 1.0))
           - covalent(deco[7], T4)) < 1e-8               # blocks really decouple
for c in range(n_class):                                 # duplicates are the same crystal
    last = np.where(label == c)[0][-1]
    assert abs(covalent(deco[first[c]], T4) - covalent(deco[last], T4)) < 1e-8


def pair_cost(bond):
    (vo, vn), (do, dn) = model[bond], model['sep']
    return 4 * (vn ** 2 / dn - vo ** 2 / do) * (vn ** 2 / dn ** 2 - vo ** 2 / do ** 2)


J_pi, J_sigma = pair_cost('pi'), pair_cost('sigma')
J_cis, J_trans = J_pi + J_sigma / 4, 2 * J_pi + J_sigma
weak = 0.02
weak_band = np.array([covalent(deco[i], T4, scale=weak) for i in first]) / weak ** 4
weak_law = J_cis * n_cis + J_trans * n_trans
weak_error = np.abs((weak_band - weak_band[0]) - (weak_law - weak_law[0])).max()
weak_error /= np.ptp(weak_law)
assert weak_error < 0.03                                 # next order in hopping
assert int(np.argmin(weak_band)) in cis_classes

C = np.array([covalent(deco[i], T12) for i in first]) / 4
C -= C.min()
best_cov = int(np.argmin(C))
best_cis = int(cis_classes[np.argmin(C[cis_classes])])
cov_gain = C[best_pc] - C[best_cis]
assert cov_gain > 0
fine_gain = (covalent(deco[first[best_pc]], T16)
             - covalent(deco[first[best_cis]], T16)) / 4
assert abs(fine_gain - cov_gain) < 1e-3
pc_cost = P[best_cis] - P[best_pc]
kappa_cross = pc_cost / cov_gain
same_hop = dict(sep=model['sep'], sigma=(2.4, 2.4), pi=(1.2, 1.2))
gain_same = (covalent(deco[first[best_pc]], T12, same_hop)
             - covalent(deco[first[best_cis]], T12, same_hop)) / 4
rank_corr = spearmanr(np.round(P, 7), np.round(C, 7))[0]

# ---------- sizes of neglected effects ----------
kappa_el, stiffness, T_syn = 5.0, 2000.0, 1300.0         # -, eV/nm^2, K


def ta_forces(s):
    """Unscreened point-charge force on each Ta, eV/nm."""
    q, h = charges(s), 1e-3
    force = np.zeros((4, 3))
    for t, ax in product(range(4), range(3)):
        e = []
        for step in (h, -h):
            moved = positions.copy()
            moved[4 + t, ax] += step
            e.append(0.5 * q @ ewald_matrix(moved) @ q)
        force[t, ax] = -(e[0] - e[1]) / (2 * h) * coulomb / a_nm
    return np.linalg.norm(force, axis=1)


force_trans = ta_forces(deco[first[best_pc]])
force_cis = ta_forces(deco[first[best_cis]])
assert force_trans.max() < 1e-4 and force_cis.min() > 1.0
screened = force_cis / kappa_el
relax_gain = np.mean(screened ** 2) / (2 * stiffness)
shift_nm = np.mean(screened) / stiffness
kT = const.k * T_syn / const.e
boltz = mult * np.exp(-4 * C / kT)
hot_cis = (boltz @ n_cis) / (boltz @ (n_cis + n_trans))

# ---------- output ----------
print(f"a = {a_nm} nm; e^2/(4 pi eps0 a) = {coulomb:.4f} eV")
print(f"decorations {len(deco)}; cell-symmetry orbits {n_cell_orbits}; "
      f"distinct crystals {n_class}")
print(f"distinct Ewald levels: {len(np.unique(np.round(P, 6)))}")
print(f"two N on each Ta: all-trans crystals {len(trans_classes)}, all-cis crystals {len(cis_classes)}")
print(f"two N on each Ta: all-trans decorations {mult[trans_classes].sum()}, "
      f"all-cis decorations {mult[cis_classes].sum()}")
print(f"N on all z sites, e^2/(4 pi eps0 a) per f.u.: Ewald "
      f"{ewald_all[all_z]:.5f}, direct {direct:.5f}")
print(f"alternating minus parallel trans chains: {plane_sum:.5f} eV/f.u.")
print("d-p separation O, N (eV):", *model['sep'])
print("sigma hopping O, N (eV):", *model['sigma'], "; pi:", *model['pi'])
print(f"4th order J_pi {J_pi:.4f}, J_sigma {J_sigma:.4f} eV")
print(f"4th order J_cis {J_cis:.4f}, J_trans {J_trans:.4f} eV per pair")
print(f"largest error of pair law at {weak} x hopping: {100 * weak_error:.2f} %")
print("rank: multiplicity cis/trans pairs, E_Ewald, E_cov (eV/f.u.)")
ranking = np.lexsort((C, np.round(P, 7)))
entries = [f"{r + 1:2d}: {mult[c]:3d} {n_cis[c]:2d}/{n_trans[c]} {P[c]:.3f} {C[c]:.4f}"
           for r, c in enumerate(ranking)]
for i in range(0, n_class, 2):
    print("  |  ".join(entries[i:i + 2]))
print(f"rank correlation Ewald/covalent: {rank_corr:.3f}")
print(f"covalent minimum: cis/trans pairs {n_cis[best_cov]}/{n_trans[best_cov]}")
print(f"best cis vs Ewald ground state: Ewald cost {pc_cost:.4f} eV/f.u.")
print(f"  covalent gain {cov_gain:.4f} eV/f.u. (finer mesh {fine_gain:.4f})")
print(f"  covalent gain with equal O and N hopping {gain_same:.4f} eV/f.u.")
print(f"  the two patterns cross at kappa = {kappa_cross:.2f}")
winners = []
for kappa in (1, 2, 5, 10, 20, 50, 100):
    w = int(np.argmin(P / kappa + C))
    winners.append(f"{kappa}:{n_cis[w]}/{n_trans[w]}")
print("winner cis/trans at kappa:", *winners)
print(f"unscreened force on Ta: trans {force_trans.max():.1e}, "
      f"cis mean {force_cis.mean():.1f} eV/nm")
print(f"assumed kappa {kappa_el}, Ta stiffness {stiffness:.0f} eV/nm^2")
print(f"  Ta shift {shift_nm:.4f} nm, relaxation gain of cis {relax_gain:.3f} eV/f.u.")
print(f"kT at {T_syn:.0f} K = {kT:.4f} eV")
print(f"cis share of N-Ta-N pairs: random {random_cis:.3f}, "
      f"covalent model at {T_syn:.0f} K {hot_cis:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
a = 0.403 nm; e^2/(4 pi eps0 a) = 3.5731 eV
decorations 495; cell-symmetry orbits 32; distinct crystals 30
distinct Ewald levels: 22
two N on each Ta: all-trans crystals 2, all-cis crystals 8
two N on each Ta: all-trans decorations 5, all-cis decorations 80
N on all z sites, e^2/(4 pi eps0 a) per f.u.: Ewald -71.08461, direct -71.08473
alternating minus parallel trans chains: -0.05340 eV/f.u.
d-p separation O, N (eV): 4.5 3.0
sigma hopping O, N (eV): 2.4 2.8 ; pi: 1.2 1.4
4th order J_pi 0.1956, J_sigma 3.1289 eV
4th order J_cis 0.9778, J_trans 3.5200 eV per pair
largest error of pair law at 0.02 x hopping: 0.70 %
rank: multiplicity cis/trans pairs, E_Ewald, E_cov (eV/f.u.)
 1:   2  0/4 0.000 0.0432  |   2:   3  0/4 0.053 0.0446
 3:  16  2/2 0.326 0.0225  |   4:  12  4/0 0.506 0.0002
 5:  16  4/0 0.553 0.0000  |   6:   8  4/0 0.626 0.0012
 7:   8  4/0 0.626 0.0013  |   8:   8  4/2 0.626 0.0330
 9:  32  3/2 0.644 0.0278  |  10:  32  3/2 0.670 0.0288
11:  32  3/2 0.670 0.0289  |  12:  16  4/2 0.672 0.0329
13:   4  4/0 0.745 0.0021  |  14:   8  4/2 0.745 0.0341
15:  64  5/0 0.897 0.0072  |  16:   8  4/0 0.941 0.0024
17:   8  4/2 0.941 0.0342  |  18:   8  4/2 0.941 0.0348
19:  16  4/0 0.987 0.0023  |  20:  16  4/2 1.014 0.0356
21:  64  5/0 1.016 0.0082  |  22:   8  4/0 1.060 0.0037
23:   8  4/2 1.060 0.0357  |  24:   8  4/4 1.060 0.0674
25:  16  6/0 1.241 0.0144  |  26:  16  6/2 1.360 0.0474
27:   8  4/2 1.376 0.0364  |  28:  16  6/0 1.675 0.0167
29:  32  7/2 2.019 0.0553  |  30:   2  8/4 2.752 0.0954
rank correlation Ewald/covalent: 0.376
covalent minimum: cis/trans pairs 4/0
best cis vs Ewald ground state: Ewald cost 0.5528 eV/f.u.
  covalent gain 0.0432 eV/f.u. (finer mesh 0.0432)
  covalent gain with equal O and N hopping 0.0102 eV/f.u.
  the two patterns cross at kappa = 12.81
winner cis/trans at kappa: 1:0/4 2:0/4 5:0/4 10:0/4 20:4/0 50:4/0 100:4/0
unscreened force on Ta: trans 3.6e-10, cis mean 201.2 eV/nm
assumed kappa 5.0, Ta stiffness 2000 eV/nm^2
  Ta shift 0.0201 nm, relaxation gain of cis 0.405 eV/f.u.
kT at 1300 K = 0.1120 eV
cis share of N-Ta-N pairs: random 0.800, covalent model at 1300 K 0.884
ALL CHECKS PASSED
```
